# Diffuse streaks and sharp reflections from random close-packed stacking faults

## Result

Consider a crystal of $N$ identical close-packed layers, a distance $d$ apart, each in one of the lateral positions A, B or C. Let $h,k$ be the in-plane Miller indices, $q_z$ the wave number along the stacking axis, and $\theta=q_zd=2\pi l$. The usual wurtzite index, which refers to $c=2d$, is $L=2l$.

**Rods with $h-k$ divisible by three.** Every stacking sequence, ordered or random, gives

$$I=|F|^2\,\frac{\sin^2(N\theta/2)}{\sin^2(\theta/2)} ,\tag{1}$$

where $F$ is the scattering amplitude of one layer. These reflections are as sharp as the crystal size allows.

**All other rods.** Let the lateral shift from layer to layer reverse its sense with probability $w$ and repeat it with probability $e=1-w$, independently at each layer. For $0<w<1$ and a long stack the mean intensity per layer is $|F|^2S$, with

$$S(\theta)=\frac{3we}{e^2(1+2\cos\theta)^2+4w^2\sin^2\theta}. \tag{2}$$

This is a continuous streak with maxima of finite width and no Bragg peaks.

Both statements assume that faults displace layers only sideways, leaving their spacing and internal structure unchanged.

## Why the rule involves $h-k$

Take in-plane lattice vectors $\mathbf a_1,\mathbf a_2$ at $120^\circ$. Position A is the origin, B is displaced by $\boldsymbol\delta=(2\mathbf a_1+\mathbf a_2)/3$, and C by $2\boldsymbol\delta$, up to a lattice vector. Layer $j$ therefore sits at $p_j\boldsymbol\delta$ with $p_j=0,1,2$.

In a tetrahedral crystal such as SiC or GaN, the repeated unit is a vertical cation–anion pair. Changing the stacking moves this pair sideways without turning it, so one amplitude $F(l)$ serves all layers.

Each layer is periodic in its plane, which confines scattering to rods at integer $h,k$. On such a rod the phase of a shift $\boldsymbol\delta$ is

$$2\pi\,\frac{2h+k}{3}=2\pi h-2\pi\,\frac{h-k}{3}.$$

The term $2\pi h$ has no effect. Apart from a common in-plane factor, the amplitude is

$$A=F(l)\sum_{j=0}^{N-1}e^{ij\theta}\chi^{p_j},\qquad \chi=e^{-2\pi i(h-k)/3}. \tag{3}$$

If $h-k$ is divisible by three, $\chi=1$ and the $p_j$ disappear. The remaining geometric sum gives (1), with no averaging over sequences. Physically, the shift $\boldsymbol\delta$ spans a whole number of in-plane wave periods, so these reflections cannot distinguish A, B and C.

The peaks of (1) lie at integer $l$, hence at even $L$. Odd-$L$ wurtzite reflections on these rods are absent for every stacking of identical, equally spaced layers. In an ordered polytype such as 4H, where hexagonal and cubic layers can differ slightly in bond length or spacing, weak odd-$L$ reflections are allowed.

If $h-k$ is not divisible by three, $\chi$ is one of the two complex cube roots of unity, and the sequence matters. Direct atomic sums for cubic, hexagonal and random stacks of 12 layers tested all 49 rods with $-3\le h,k\le3$. The intensity was independent of stacking on 17 of them, namely those with $h-k$ divisible by three.

## Statistics of the stacking

Write the shift between neighbours as $s=+1$ (A→B→C→A) or $s=-1$. Repeated senses produce cubic stacking, 3C; alternating senses produce hexagonal stacking, 2H. A layer between two opposite shifts is called hexagonal, and one between two equal shifts cubic. Thus $w$ is the probability of a hexagonal layer.

Both senses are taken as equally likely for the first shift. The measured intensity is taken as an average over many independent stacks, for example over different columns of a film.

Squaring (3) and grouping pairs of layers $m$ apart gives

$$\frac{\langle I\rangle}{N|F|^2}=1+2\sum_{m=1}^{N-1}\left(1-\frac mN\right)Q_m\cos m\theta,\qquad
Q_m=\left\langle\chi^{s_1+\cdots+s_m}\right\rangle. \tag{4}$$

Here $Q_m$ is real because exchanging the two twin senses turns $\chi$ into $\chi^*$ and leaves the ensemble unchanged. For the same reason $h-k=3n+1$ and $3n+2$ give the same $S$.

To find $Q_m$, define

$$P=\begin{pmatrix}e&w\\w&e\end{pmatrix},\quad
D=\begin{pmatrix}\chi&0\\0&\chi^*\end{pmatrix},\quad M=PD.$$

$P$ selects the next sense and $D$ supplies its phase. The row $\mathbf p=(\tfrac12,\tfrac12)$ satisfies $\mathbf pP=\mathbf p$, so $Q_m=\mathbf pM^m\mathbf 1$, where $\mathbf 1$ is a column of ones.

Since $\chi+\chi^*=-1$ and $\chi\chi^*=1$,

$$\operatorname{tr}M=-e,\qquad \det M=e^2-w^2=e-w\equiv g,$$

where $e+w=1$ was used. A $2\times2$ matrix obeys its own characteristic equation, $M^2+eM+g=0$. Multiplying by $M^m$ and placing the result between $\mathbf p$ and $\mathbf 1$ gives

$$Q_{m+2}=-eQ_{m+1}-gQ_m,\qquad Q_0=1,\quad Q_1=-\tfrac12. \tag{5}$$

## Why no Bragg peak survives

Solutions of (5) are governed by the roots of $f(\lambda)=\lambda^2+e\lambda+g$:

$$\lambda_\pm=\frac{-e\pm\sqrt{w^2+6w-3}}2. \tag{6}$$

The quantity under the root is $e^2-4g=(1-w)^2-4(1-2w)$.

For complex roots, $|\lambda|^2=g=1-2w<1$. For real roots, note that $f(1)=1+e+g=3e>0$ and $f(-1)=1-e+g=e>0$. The minimum of the upward parabola, at $-e/2$, lies between $-1$ and $1$, so both roots do too.

Hence $Q_m$ decays exponentially for $0<w<1$; at a double root there is an additional factor linear in $m$, which does not prevent the decay. A Bragg peak needs phase correlations that persist to arbitrary distance, and here there are none. The sum in (4) converges, and the terms containing $m/N$ vanish as $N$ grows. The stack must be much longer than the correlation length for this limit to apply.

## Summing the streak

Let $z=e^{i\theta}$ and $G=\sum_{m\ge0}Q_mz^m$. Multiplying (5) by $z^{m+2}$ and summing over $m$ gives

$$G-1+\tfrac12z=-ez(G-1)-gz^2G.$$

Collecting $G$, and using $e-\tfrac12=\tfrac12-w=g/2$,

$$G=\frac{1+gz/2}{1+ez+gz^2}. \tag{7}$$

The long-stack limit of (4) is $S=2\operatorname{Re}G-1$. Put $c=\cos\theta$ and let $B$ be the denominator of (7). Then $S=R/|B|^2$, where

$$R=2\operatorname{Re}\left[(1+gz/2)B^*\right]-|B|^2.$$

The two pieces are

$$2\operatorname{Re}[\cdots]=2+ge+(2e+g+g^2)c+2g\cos2\theta,$$

$$|B|^2=1+e^2+g^2+2e(1+g)c+2g\cos2\theta.$$

Subtracting,

$$R=1+ge-e^2-g^2+g(1+g-2e)c.$$

Because $g=e-w=2e-1$, the coefficient of $c$ is zero. The constant becomes

$$1+(2e^2-e)-e^2-(4e^2-4e+1)=3e-3e^2=3we.$$

For the denominator, insert $\cos2\theta=2c^2-1$ and $1+g=2e$:

$$|B|^2=(1-g)^2+e^2+4e^2c+4gc^2.$$

Now $1-g=2w$ and $g=e^2-w^2$, so

$$|B|^2=e^2(1+2c)^2+4w^2(1-c^2),$$

which proves (2).

The average of $S$ over one period of $l$ is $Q_0=1$, whatever the value of $w$. In this model faults redistribute $S$ along the rod and do not change its total. The measured intensity also carries the factor $|F(l)|^2$.

## The nearly cubic limit

For small $w$, set $\theta=2\pi/3+x$. Then $1+2\cos\theta\simeq-\sqrt3\,x$ and $\sin^2\theta\simeq3/4$, so

$$S\simeq\frac{we}{e^2x^2+w^2}.$$

The peak has height $e/w$ and full width at half maximum (FWHM) $2w/e$ in $\theta$. At $w=0.01$ this width is $0.0202$ rad, in agreement with the full formula. The second twin supplies the matching peak at $-2\pi/3$.

The peaks also move. Setting the derivative of $|B|^2$ with respect to $c$ to zero gives $4e^2(1+2c)-8w^2c=0$, or

$$\cos\theta_{\rm peak}=-\frac1{2[1-(w/e)^2]}. \tag{8}$$

At $w=0.1$ the peak of $S$ is at $l=0.3345$ instead of $0.3333$: the shift is second order in $w$. The two peaks merge at $\theta=\pi$ when $\cos\theta_{\rm peak}=-1$, that is, when $w/e=1/\sqrt2$ and $w=\sqrt2-1\simeq0.414$. Equation (8) locates maxima only up to this value. For larger $w$ a maximum stays at $\theta=\pi$; where (8) has a solution again, for $w/e>\sqrt{3/2}$, it marks the minimum between the peaks at $\theta=0$ and $\theta=\pi$.

At $w=1/2$ each shift is chosen independently, and (2) reduces to $S=3/(5+4\cos\theta)$. Its maximum is only 3.

The fraction of hexagonal layers alone does not determine the pattern. Ordered 4H has the shifts $++--$ repeated, so half its layers are hexagonal. Its strongest value of $I/(N|F|^2)$ on the $10$ rod is 135 for 240 layers and 270 for 480 layers. This growth with $N$ marks a Bragg peak. Disorder, rather than the presence of both layer types, produces the diffuse streak.

## The nearly hexagonal limit

For $e\ll1$ the crystal is 2H with occasional cubic layers. One such layer, as in ABABCBCB, is the I1 basal fault of wurtzite. Its number per unit length is $n=e/d$.

Near even $L$, put $\theta=x$, so that $1+2\cos\theta\simeq3$. Near odd $L$, put $\theta=\pi+x$, so that $1+2\cos\theta\simeq-1$. Then

$$S_{\rm even}\simeq\frac{3we}{9e^2+4w^2x^2},\qquad
S_{\rm odd}\simeq\frac{3we}{e^2+4w^2x^2}. \tag{9}$$

The heights are $w/(3e)$ and $3w/e$, a ratio of 9. The FWHMs in $\theta$ are $3e/w$ and $e/w$. Dividing by $d$, to leading order in $e$,

$$\Delta q_{\rm even}=3n,\qquad \Delta q_{\rm odd}=n. \tag{10}$$

A Lorentzian has area $\pi$ times height times half-width. Dividing by the period $2\pi$ gives shares of $1/4$ for even and $3/4$ for odd peaks.

The roots (6) show the same contrast: $\lambda_+\simeq1-3e/2$ controls even $L$, and $\lambda_-\simeq-(1-e/2)$ controls odd $L$. Phase memory is lost three times faster in the first case.

## Example: a nonpolar GaN film

Take a GaN-like model crystal with $a$ set to $0.319$ nm and $c$ to $0.519$ nm, and an I1 density of $5\times10^5$ cm$^{-1}$, or $n=0.050$ nm$^{-1}$. Then

$$d=0.519/2=0.2595\ \text{nm},\qquad e=nd=0.050\times0.2595=0.0130.$$

The mean fault separation is 20 nm. Equation (2) gives:

- at even $L$: $S=25.4$, FWHM $0.152$ nm$^{-1}$, correlation length 13.2 nm;
- at odd $L$: $S=228$, FWHM $0.0507$ nm$^{-1}$, correlation length 39.5 nm.

The correlation length is $-d/\ln|\lambda|$. The widths exceed (10) by about 1.3%, which is the factor $1/w$ in (9). Midway between the peaks $S$ is $0.0099$: weak, but not zero.

As a test on random sequences, 300 simulated stacks of 4096 layers were compared with the finite-stack mean (4), averaged over a narrow band at each peak. The differences were $-0.81$ standard errors at even $L$ and $-2.25$ at odd $L$, within the limit of five set for the test.

## What a real film adds

The fault density above is an assumed input. Among the neglected effects sized below, imperfect crystal orientation can change the widths most. With a rough mosaic tilt of $0.2^\circ$ FWHM, the in-plane wave number of the $10$ rod, $4\pi/(\sqrt3a)=22.7$ nm$^{-1}$, is turned towards the $c$ axis by

$$22.7\times0.2\times\pi/180=0.079\ \text{nm}^{-1}.$$

This exceeds the odd-$L$ fault width. Suppose the detector collects the intensity across the full sideways spread of the tilted rods. Combining a Gaussian tilt distribution with the Lorentzian streak then raises the odd width from 0.051 to 0.110 nm$^{-1}$ and the even width from 0.152 to 0.188 nm$^{-1}$. Reading this odd width directly as $n$ would overestimate the fault density by more than a factor of two. Away from $L=0$, a narrow scan along the rod accepts only part of the tilt distribution and is broadened less.

The sharp rods, measured with the same sideways collection, provide the correction. On the $11$ rod the same tilt gives 0.138 nm$^{-1}$, larger by $\sqrt3$ because the in-plane wave number is larger, while stacking faults add nothing. If the tilt is distributed equally about all in-plane axes, the value found there can be scaled to the $10$ rod and removed from its profile. Otherwise the $30$ rod is the better reference: it is also sharp, and its in-plane wave vector is parallel to that of the $10$ rod, so the same tilt component acts on both. Thus "sharp" means free of stacking-fault broadening, not free of all broadening.

A second fault type also matters. An I2 fault flips one shift in the alternating 2H sequence. If flips occur with probability $r$ per layer, two successive layers contribute the mean phase factor

$$|(1-r)\chi+r\chi^*|^2=(1-r)^2+r^2-r(1-r)=1-3r+3r^2.$$

The amplitude loss is about $3r/2$ per layer, so each peak gains a width of $3n_2$, where $n_2=r/d$. For an assumed $n_2=0.005$ nm$^{-1}$, the odd and even widths become 0.0656 and 0.167 nm$^{-1}$. Half their difference is 0.051 nm$^{-1}$, still close to the I1 density. This difference method requires mosaic broadening to be removed first, because Gaussian and Lorentzian widths do not simply add. It also assumes that the other faults broaden even and odd peaks equally, as I2 does. An extrinsic fault, ABABCABAB, displaces the crystal above it by $d$ along $c$ with no lateral shift. Its phase factor is $+1$ at even $L$ and $-1$ at odd $L$, so it broadens only the odd peaks and makes the half-difference too small.

The other effects sized for this example are smaller:

- A coherent length of 1000 nm gives a sharp reflection a width of 0.0056 nm$^{-1}$ and raises the odd width to 0.0528 nm$^{-1}$.
- An assumed extra spacing of 0.0005 nm at each fault broadens the sharp rods at $L=2$ by $7\times10^{-6}$ nm$^{-1}$. The rule is therefore no longer exact, but this broadening is negligible here. The larger mean spacing also moves the peak to lower $q_z$, by $24.2\times0.050\times0.0005\simeq6\times10^{-4}$ nm$^{-1}$ at $L=2$.
- Changing the internal bond parameter from the model's 0.377 to 0.375 in cubic layers puts diffuse intensity on the sharp rods. Integrated over one period of $l$, with the layer amplitudes taken at $L=2$, it is about $4\times10^{-7}$ of the integrated sharp reflection.
- With atomic numbers as simple scattering weights, $|F|^2$ changes by 1.3% across the even peak at $L=2$.
- A rough root-mean-square thermal displacement of 0.007 nm along the scattering vector removes 3.2% of the intensity at $10.1$.

Instrument resolution, clustering of faults and their finite lateral extent are not included. Clustering invalidates the independent probabilities behind (2). It leaves (1) intact as long as the layers remain identical, equally spaced and displaced only between A, B and C. The full set of values is in the numerical output.

## Table of computed values

```
GaN a, c (rough): 0.319, 0.519 nm; u = 0.377
layer spacing d: 0.2595 nm
I1 fault density: 0.050 1/nm = 5.0e+05 1/cm
mean fault separation: 20.0 nm
fault probability per layer e: 0.012975
reversal probability w: 0.987025
rods tested: 49; stacking-independent: 17
roots lambda: 0.980474, -0.993449
correlation lengths (even, odd L): 13.16, 39.48 nm
S at even L: 25.36; at odd L: 228.21
height ratio odd/even: 9.000
S midway between peaks: 0.00986
FWHM even L: 0.15200 1/nm
FWHM odd L: 0.05066 1/nm
intensity share near even L: 0.2500
intensity share near odd L: 0.7500
simulation deviations: -0.81, -2.25 std errors
near-cubic w = 0.01: FWHM in theta 0.02020 rad
cubic side w = 0.1: peak at l = 0.33448
cubic peaks merge at w = 0.41421
fully random w = 0.5: largest S = 3.000
ordered 4H, 240 and 480 layers: S = 135.0, 270.0
coherent length (rough): 1000 nm, 3854 layers
size FWHM of a sharp reflection: 0.00557 1/nm
odd-L FWHM with finite size: 0.05278 1/nm
mosaic tilt FWHM (rough): 0.20 degree
in-plane wave vectors 10, 11: 22.744, 39.393 1/nm
mosaic FWHM along c*, rod 10: 0.07939 1/nm
mosaic FWHM along c*, rod 11: 0.13751 1/nm
odd-L FWHM with mosaic: 0.10989 1/nm
even-L FWHM with mosaic: 0.18762 1/nm
angular streak FWHM at 10.0: 0.3829 degree
assumed I2 density: 0.0050 1/nm
odd-L FWHM with I2: 0.06557 1/nm
even-L FWHM with I2: 0.16712 1/nm
assumed extra spacing at a fault: 0.0005 nm
its FWHM on sharp rod at L = 2: 7.233e-06 1/nm
assumed u in cubic layers: 0.375
its diffuse/sharp intensity at L = 2: 3.883e-07
|F|^2 change across even peak L = 2: 1.272 percent
rms thermal displacement (rough): 0.007 nm
thermal intensity loss at 10.1: 3.20 percent
```
